# Band extrema of the one-orbital triangular lattice and their momenta: verification in Python

```python
"""
Triangular lattice, one orbital per site, H = -t * (sum over neighbour bonds).
Result under test, for t > 0: the band minimum is -6t at k = 0 only, and the
maximum is +3t at the two zone corners K = (4 pi/(3a), 0) and K' = -K only.
Also tested: E = 3t - t|f|^2 with f = 1 + exp(i k.a1) + exp(i k.a2), the
band-edge masses, the saddle at M, and the effect of reversing the sign of t.
t: hopping energy (eV); a: lattice spacing (nm); k: wavevector (1/nm).
"""
import numpy as np
from scipy import constants as const

t = 0.20
a = 0.30
a1 = a * np.array([1.0, 0.0])
a2 = a * np.array([0.5, np.sqrt(3) / 2])
cell = np.array([a1, a2])
recip = 2 * np.pi * np.linalg.inv(cell).T      # rows b1, b2
hbar2_over_me = const.hbar**2 / const.m_e / const.e * 1e18   # eV nm^2


def cluster_hamiltonian(L, hop):
    """Periodic L x L cluster; neighbours are found from distances alone."""
    n = np.array([(i, j) for i in range(L) for j in range(L)])
    pos = n @ cell
    H = np.zeros((L * L, L * L))
    for s1 in (-1, 0, 1):
        for s2 in (-1, 0, 1):
            shift = L * (s1 * a1 + s2 * a2)
            d = np.linalg.norm(pos[:, None] - pos[None, :] + shift, axis=2)
            H[np.abs(d - a) < 1e-6 * a] -= hop
    return n, H


def momenta_of(n, L, vectors):
    """Reduced momenta of the plane waves lying inside span(vectors)."""
    waves = np.exp(2j * np.pi * (n @ n.T) / L) / L
    weight = np.sum(np.abs(vectors.T @ waves)**2, axis=0)
    return n[weight > 1 - 1e-8] / L


def band_formula(k):
    th1, th2 = k @ a1, k @ a2
    return -2 * t * (np.cos(th1) + np.cos(th2) + np.cos(th1 - th2))


def bloch_sum(k):
    """Energy from the definition: phases summed over all sites at distance a."""
    total = 0.0
    for i in range(-2, 3):
        for j in range(-2, 3):
            R = i * a1 + j * a2
            if abs(np.linalg.norm(R) - a) < 1e-6 * a:
                total = total - t * np.exp(1j * (k @ R))
    return np.real(total)


def hessian(k):
    h = 1e-3 / a
    e = np.eye(2) * h
    out = np.zeros((2, 2))
    for i in range(2):
        for j in range(2):
            out[i, j] = (bloch_sum(k + e[i] + e[j]) - bloch_sum(k + e[i] - e[j])
                         - bloch_sum(k - e[i] + e[j])
                         + bloch_sum(k - e[i] - e[j])) / (4 * h * h)
    return out


# Real-space diagonalization against the band formula
L = 12
n, H = cluster_hamiltonian(L, t)
assert np.all(np.count_nonzero(H, axis=1) == 6)
E, V = np.linalg.eigh(H)
assert np.allclose(E, np.sort(band_formula(n @ recip / L)), atol=1e-10)
assert abs(E[0] + 6 * t) < 1e-10 and abs(E[-1] - 3 * t) < 1e-10
bottom = np.abs(E - E[0]) < 1e-8
top = np.abs(E - E[-1]) < 1e-8
assert bottom.sum() == 1 and top.sum() == 2

# Momenta read from the eigenvectors
k_bottom = momenta_of(n, L, V[:, bottom])
k_top = momenta_of(n, L, V[:, top])
assert len(k_bottom) == 1 and np.allclose(k_bottom, 0)
assert len(k_top) == 2
K = np.array([4 * np.pi / (3 * a), 0.0])
for corner in (K, -K):
    reduced = (cell @ corner) / (2 * np.pi)
    diff = k_top - reduced
    assert np.any(np.all(np.abs(diff - np.round(diff)) < 1e-10, axis=1))

# Upward triangles: H = 3t - t B^T B, and top states cancel on each triangle
B = np.zeros((L * L, L * L))
for row, (i, j) in enumerate(n):
    for di, dj in ((0, 0), (1, 0), (0, 1)):
        B[row, ((i + di) % L) * L + (j + dj) % L] = 1
assert np.allclose(H, 3 * t * np.eye(L * L) - t * B.T @ B, atol=1e-12)
triangle_residue = np.max(np.abs(B @ V[:, top]))
assert triangle_residue < 1e-6
third_moment = np.mean(E**3) / t**3
assert abs(third_moment + 12) < 1e-8

# Fine momentum mesh: identity with |f|^2 and uniqueness of the extrema
M_mesh = 300
g = np.arange(M_mesh) / M_mesh
mesh = np.array(np.meshgrid(g, g, indexing="ij")).reshape(2, -1).T @ recip
E_mesh = bloch_sum(mesh)
f = 1 + np.exp(1j * (mesh @ a1)) + np.exp(1j * (mesh @ a2))
assert np.allclose(E_mesh, 3 * t - t * np.abs(f)**2, atol=1e-11)
kx, ky = mesh.T
cartesian = -2 * t * (np.cos(kx * a)
                      + 2 * np.cos(kx * a / 2) * np.cos(np.sqrt(3) * ky * a / 2))
assert np.allclose(E_mesh, cartesian, atol=1e-11)
count_min = int(np.sum(E_mesh < -6 * t + 1e-9))
count_max = int(np.sum(E_mesh > 3 * t - 1e-9))
assert count_min == 1 and count_max == 2

# Band-edge masses from finite differences against the expansions
hess_G, hess_K = hessian(np.zeros(2)), hessian(K)
assert np.allclose(hess_G, 3 * t * a**2 * np.eye(2), atol=1e-5 * t * a**2)
assert np.allclose(hess_K, -1.5 * t * a**2 * np.eye(2), atol=1e-5 * t * a**2)
assert np.allclose(hessian(-K), hess_K, atol=1e-5 * t * a**2)
mass_G = hbar2_over_me / hess_G[0, 0]
mass_K = -hbar2_over_me / hess_K[0, 0]

# Edge midpoint M is a saddle
M_point = recip[1] / 2
E_M = bloch_sum(M_point)
curv_M = np.linalg.eigvalsh(hessian(M_point)) / (t * a**2)
assert abs(E_M - 2 * t) < 1e-12
assert curv_M[0] < -0.1 and curv_M[1] > 0.1

# Clusters reach 3t only if the side is divisible by 3
cluster_top = {}
for side in range(5, 14):
    cluster_top[side] = np.linalg.eigvalsh(cluster_hamiltonian(side, t)[1])[-1]
    assert (abs(cluster_top[side] - 3 * t) < 1e-9) == (side % 3 == 0)

# Reversed hopping sign
n_r, H_r = cluster_hamiltonian(L, -t)
E_r, V_r = np.linalg.eigh(H_r)
top_r = np.abs(E_r - E_r[-1]) < 1e-8
k_top_r = momenta_of(n_r, L, V_r[:, top_r])
assert abs(E_r[-1] - 6 * t) < 1e-10 and abs(E_r[0] + 3 * t) < 1e-10
assert len(k_top_r) == 1 and np.allclose(k_top_r, 0)

print(f"hopping t = {t:.2f} eV")
print(f"lattice spacing a = {a:.2f} nm")
print(f"cluster side L = {L}, sites = {L * L}")
print(f"lowest level = {E[0]:.4f} eV = {E[0] / t:.4f} t")
print(f"highest level = {E[-1]:.4f} eV = {E[-1] / t:.4f} t")
print(f"band width = {E[-1] - E[0]:.4f} eV")
print(f"degeneracy: lowest {bottom.sum()}, highest {top.sum()}")
for p in k_bottom:
    print(f"lowest state: k = {p[0]:.4f} b1 + {p[1]:.4f} b2")
for p in k_top:
    c = p @ recip + 0.0
    c[np.abs(c) < 1e-9] = 0.0
    print(f"highest state: k = {p[0]:.4f} b1 + {p[1]:.4f} b2")
    print(f"  Cartesian k = ({c[0]:.3f}, {c[1]:.3f}) 1/nm")
print(f"distance from zone centre to K = {np.linalg.norm(K):.3f} 1/nm")
print(f"fine mesh {M_mesh} x {M_mesh}: minima {count_min}, maxima {count_max}")
print(f"third moment per site = {third_moment:.4f} t^3")
print(f"energy at M = {E_M:.4f} eV = {E_M / t:.4f} t")
print(f"curvatures at M = {curv_M[0]:.3f}, {curv_M[1]:.3f} t a^2")
print(f"hbar^2/m_e = {hbar2_over_me:.5f} eV nm^2")
print(f"electron mass at zone centre = {mass_G:.3f} m_e")
print(f"hole mass at K = {mass_K:.3f} m_e")
print(f"mass ratio K / centre = {mass_K / mass_G:.4f}")
print(f"10 x 10 cluster: highest level = {cluster_top[10]:.4f} eV"
      f" = {cluster_top[10] / t:.4f} t")
print(f"reversed sign: lowest level = {E_r[0]:.4f} eV")
print(f"reversed sign: highest level = {E_r[-1]:.4f} eV")
print(f"reversed sign: number of band tops = {len(k_top_r)}")
print("checks complete")
```

It prints:

```
hopping t = 0.20 eV
lattice spacing a = 0.30 nm
cluster side L = 12, sites = 144
lowest level = -1.2000 eV = -6.0000 t
highest level = 0.6000 eV = 3.0000 t
band width = 1.8000 eV
degeneracy: lowest 1, highest 2
lowest state: k = 0.0000 b1 + 0.0000 b2
highest state: k = 0.3333 b1 + 0.6667 b2
  Cartesian k = (6.981, 12.092) 1/nm
highest state: k = 0.6667 b1 + 0.3333 b2
  Cartesian k = (13.963, 0.000) 1/nm
distance from zone centre to K = 13.963 1/nm
fine mesh 300 x 300: minima 1, maxima 2
third moment per site = -12.0000 t^3
energy at M = 0.4000 eV = 2.0000 t
curvatures at M = -3.000, 1.000 t a^2
hbar^2/m_e = 0.07620 eV nm^2
electron mass at zone centre = 1.411 m_e
hole mass at K = 2.822 m_e
mass ratio K / centre = 2.0000
10 x 10 cluster: highest level = 0.5708 eV = 2.8541 t
reversed sign: lowest level = -0.6000 eV
reversed sign: highest level = 1.2000 eV
reversed sign: number of band tops = 1
checks complete
```
